**Photon shares of two absorbers, tested with random opaque disks**

In a film with equal local numbers of atoms with cross sections 1 and 5 Mb, the strong absorber receives on average the share 5/6 of the absorbed photons. The symbol `sigma` is a cross section, `density` the number of atoms of each kind per volume, and `tau` the optical depth, their product with the thickness. The program places atoms at random as opaque disks of area `sigma` and gives each straight-moving photon to the first disk it meets, so neither the exponential law nor the share is put in. It asserts that the absorbed fraction, the mixed share for light from above and from below, and the shares for two pure layers agree with the formulas within 0.010 at 30 nm and 0.016 at 150 nm. The mixed shares found lie between 0.833 and 0.836, while at 150 nm the layered films give 0.933 with the strong layer on top and 0.690 with the weak layer on top. Further assertions compare the thin-film layering shift with the full formulas, the photon noise with Poisson samples, and the bleaching estimate with integrated rate equations. Surface reflectance and elastic scattering are estimated from a rough index decrement and an assumed ten electrons scattering in phase, and each is asserted to be below 1%.

## Verification by program

```python
# Result under test: in a film with equal numbers of two kinds of atom, mixed
# alike at every depth, the kind with cross section 5 Mb receives on average
# 5/(5+1) = 5/6 of the absorbed photons, at any film thickness.
# Symbols: sigma = cross section (nm^2), density = atoms of each kind per nm^3,
# tau = optical depth = density * sigma * thickness, share = part of the
# absorbed photons that goes to the strong absorber.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(12345)
MEGABARN = 1e-4                      # nm^2
sigma_weak, sigma_strong = 1 * MEGABARN, 5 * MEGABARN
density = 20.0                       # nm^-3, each kind
wavelength = 13.5                    # nm
dose = 30.0                          # mJ/cm^2
thin, thick = 30.0, 150.0            # nm
share_mixed = sigma_strong / (sigma_strong + sigma_weak)


def layer_formulas(thickness):
    """Absorbed fraction, and share for strong-on-top and weak-on-top layers."""
    tau_s = density * sigma_strong * thickness
    tau_w = density * sigma_weak * thickness
    absorbed = -np.expm1(-(tau_s + tau_w))
    strong_top = -np.expm1(-tau_s) / absorbed
    weak_top = np.exp(-tau_w) * -np.expm1(-tau_s) / absorbed
    return absorbed, strong_top, weak_top


def disk_film(thickness, boxes, photons=400):
    """Straight photons in a film of opaque disks; the first disk met absorbs.
    Each box has a lateral area of 1 nm^2 and fresh random atoms."""
    number = int(round(density * thickness))
    margin = np.sqrt(sigma_strong / np.pi)
    counts = np.zeros(5)
    for _ in range(boxes):
        ray = rng.uniform(margin, 1 - margin, (photons, 2))
        first, last = [], []
        for sigma in (sigma_strong, sigma_weak):
            atom = rng.random((number, 3))
            distance2 = ((ray[:, :1] - atom[:, 0])**2
                         + (ray[:, 1:] - atom[:, 1])**2)
            hit = distance2 < sigma / np.pi
            first.append(np.where(hit, atom[:, 2], 2.0).min(axis=1))
            last.append(np.where(hit, atom[:, 2], -1.0).max(axis=1))
        on_strong, on_weak = first[0] < 1.5, first[1] < 1.5
        counts += [np.sum(on_strong | on_weak),
                   np.sum(on_strong & (first[0] < first[1])),
                   np.sum(on_strong & (last[0] > last[1])),
                   np.sum(on_strong),
                   np.sum(on_strong & ~on_weak)]
    return counts[0] / (boxes * photons), counts[1:] / counts[0]


print("cross sections: %.0f and %.0f Mb" % (sigma_weak / MEGABARN,
                                           sigma_strong / MEGABARN))
print("density of each kind: %.0f nm^-3" % density)
print("share of strong absorber, mixed film: %.4f" % share_mixed)

# Random-disk films against the formulas; tolerances are about 4 or more
# standard deviations of the sampling noise.
for thickness, boxes, tol in ((thin, 300, 0.010), (thick, 60, 0.016)):
    absorbed, strong_top, weak_top = layer_formulas(thickness)
    mc_absorbed, mc = disk_film(thickness, boxes)
    assert abs(mc_absorbed - absorbed) < tol
    assert abs(mc[0] - share_mixed) < tol
    assert abs(mc[1] - share_mixed) < tol
    assert abs(mc[2] - strong_top) < tol
    assert abs(mc[3] - weak_top) < tol
    print("--- film thickness: %.0f nm" % thickness)
    print("optical depth strong, weak: %.3f, %.3f" % (
        density * sigma_strong * thickness, density * sigma_weak * thickness))
    print("absorbed fraction, formula: %.4f" % absorbed)
    print("absorbed fraction, random disks: %.4f" % mc_absorbed)
    print("mixed share, disks, lit from above: %.4f" % mc[0])
    print("mixed share, disks, lit from below: %.4f" % mc[1])
    print("strong layer on top, formula: %.4f" % strong_top)
    print("strong layer on top, disks: %.4f" % mc[2])
    print("weak layer on top, formula: %.4f" % weak_top)
    print("weak layer on top, disks: %.4f" % mc[3])

# Small-depth estimate of the shift caused by layering.
absorbed, strong_top, weak_top = layer_formulas(thin)
tau_s, tau_w = density * sigma_strong * thin, density * sigma_weak * thin
shift_estimate = tau_s * tau_w / (2 * (tau_s + tau_w))
assert abs((strong_top - weak_top) / 2 / shift_estimate - 1) < 0.02

# Photon budget of the thin film.
photon_joule = const.h * const.c / (wavelength * 1e-9)
fluence = dose * 1e-3 / photon_joule / 1e14          # photons per nm^2
per_area = fluence * absorbed
strong_area = share_mixed * per_area
weak_area = per_area - strong_area
atoms_area = density * thin
print("--- photon budget, %.0f nm film" % thin)
print("wavelength: %.1f nm" % wavelength)
print("photon energy: %.2f eV" % (photon_joule / const.e))
print("incident dose: %.0f mJ/cm^2" % dose)
print("incident photons: %.2f nm^-2" % fluence)
print("absorption coefficient: %.1f um^-1" % (
    1e3 * density * (sigma_strong + sigma_weak)))
print("absorbed photons, all: %.3f nm^-2" % per_area)
print("absorbed by strong kind: %.3f nm^-2" % strong_area)
print("absorbed by weak kind: %.3f nm^-2" % weak_area)
print("separate-species value 1-exp(-tau), strong: %.4f" % -np.expm1(-tau_s))
print("separate-species value 1-exp(-tau), weak: %.4f" % -np.expm1(-tau_w))
print("true absorbed fraction, strong: %.4f" % (share_mixed * absorbed))
print("true absorbed fraction, weak: %.4f" % ((1 - share_mixed) * absorbed))
print("mean absorptions per strong atom: %.5f" % (strong_area / atoms_area))
print("mean absorptions per weak atom: %.5f" % (weak_area / atoms_area))

# Photon noise of the share in a 10 nm x 10 nm column, against Poisson draws.
column = 100.0                                      # nm^2
mean_count = per_area * column
noise = np.sqrt(share_mixed * (1 - share_mixed) / mean_count)
draw_s = rng.poisson(strong_area * column, 20000)
draw_w = rng.poisson(weak_area * column, 20000)
sampled_noise = np.std(draw_s / (draw_s + draw_w))
assert abs(sampled_noise / noise - 1) < 0.05

# Bleaching bound at the film surface: each atom can absorb only once.
sigmas = np.array([sigma_strong, sigma_weak])
run = solve_ivp(lambda f, spent: sigmas * (1 - spent), (0, fluence), [0, 0],
                rtol=1e-10, atol=1e-13)
spent = run.y[:, -1]
share_bleached = spent[0] / spent.sum()
bleach_estimate = (share_mixed * (1 - share_mixed)
                   * (sigma_strong - sigma_weak) * fluence / 2)
assert abs(share_mixed - share_bleached - bleach_estimate) < 1e-5

# Other neglected effects.
share_error = 1.1 * sigma_strong / (1.1 * sigma_strong + sigma_weak)
decrement = 0.03                                    # rough, dimensionless
beta = density * (sigma_strong + sigma_weak) * wavelength / (4 * np.pi)
index = 1 - decrement + 1j * beta
reflectance = abs((1 - index) / (1 + index))**2
thomson = const.physical_constants["Thomson cross section"][0] * 1e18  # nm^2
scatter_ratio = 100 * thomson / ((sigma_strong + sigma_weak) / 2)
assert reflectance < 1e-2 and scatter_ratio < 1e-2

print("--- neglected effects, %.0f nm film" % thin)
print("layering shift, small-depth estimate: %.4f" % shift_estimate)
print("layering shift, strong on top: %+.4f" % (strong_top - share_mixed))
print("layering shift, weak on top: %+.4f" % (weak_top - share_mixed))
print("share if strong cross section is 10%% larger: %.4f" % share_error)
print("absorbed photons in 10 nm x 10 nm column: %.0f" % mean_count)
print("noise of share in column, formula: %.4f" % noise)
print("noise of share in column, sampled: %.4f" % sampled_noise)
print("bleaching shift at surface: %.5f" % (share_bleached - share_mixed))
print("index decrement (rough input): %.2f" % decrement)
print("extinction index: %.4f" % beta)
print("surface reflectance: %.1e" % reflectance)
print("elastic scattering / mean absorption: %.1e" % scatter_ratio)
print("finished without a failed check")
```

Printed output:

```
cross sections: 1 and 5 Mb
density of each kind: 20 nm^-3
share of strong absorber, mixed film: 0.8333
--- film thickness: 30 nm
optical depth strong, weak: 0.300, 0.060
absorbed fraction, formula: 0.3023
absorbed fraction, random disks: 0.3009
mixed share, disks, lit from above: 0.8331
mixed share, disks, lit from below: 0.8338
strong layer on top, formula: 0.8573
strong layer on top, disks: 0.8580
weak layer on top, formula: 0.8074
weak layer on top, disks: 0.8070
--- film thickness: 150 nm
optical depth strong, weak: 1.500, 0.300
absorbed fraction, formula: 0.8347
absorbed fraction, random disks: 0.8332
mixed share, disks, lit from above: 0.8330
mixed share, disks, lit from below: 0.8356
strong layer on top, formula: 0.9307
strong layer on top, disks: 0.9328
weak layer on top, formula: 0.6895
weak layer on top, disks: 0.6898
--- photon budget, 30 nm film
wavelength: 13.5 nm
photon energy: 91.84 eV
incident dose: 30 mJ/cm^2
incident photons: 20.39 nm^-2
absorption coefficient: 12.0 um^-1
absorbed photons, all: 6.164 nm^-2
absorbed by strong kind: 5.137 nm^-2
absorbed by weak kind: 1.027 nm^-2
separate-species value 1-exp(-tau), strong: 0.2592
separate-species value 1-exp(-tau), weak: 0.0582
true absorbed fraction, strong: 0.2519
true absorbed fraction, weak: 0.0504
mean absorptions per strong atom: 0.00856
mean absorptions per weak atom: 0.00171
--- neglected effects, 30 nm film
layering shift, small-depth estimate: 0.0250
layering shift, strong on top: +0.0240
layering shift, weak on top: -0.0260
share if strong cross section is 10% larger: 0.8462
absorbed photons in 10 nm x 10 nm column: 616
noise of share in column, formula: 0.0150
noise of share in column, sampled: 0.0151
bleaching shift at surface: -0.00057
index decrement (rough input): 0.03
extinction index: 0.0129
surface reflectance: 2.7e-04
elastic scattering / mean absorption: 2.2e-05
finished without a failed check
```
